# Estimating Edge-Crossing Velocity from Bare and Covered Islands by Maximum Likelihood: verification in Python

```python
# RESULT UNDER TEST
# Islands of final radius R, grown for time T under areal flux F with
# R(t)^2 = R^2 t/T, carry the integrated second-layer nucleation hazard
#     H = c/v,   c = pi^2 F^2 T R^5 / 7     (strong edge barrier, stable pairs),
# v = edge-crossing velocity. With c known for every island, the bare/covered
# labels give the maximum-likelihood theta = 1/v as the root of
#     sum_covered c/(exp(c theta)-1) = sum_bare c,
# and Newton's method from a known lower bound converges monotonically.
# D = terrace diffusivity, tau = residence time on the island,
# N = mean number of adparticles on an island. Lengths in nm, times in s.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar, brentq
from scipy.special import lambertw
from scipy.stats import chi2
from scipy.constants import k as k_boltzmann, e as e_charge

rng = np.random.default_rng(20)

# ---------- model parameters (regime of MgO(001), rough round values) ----------
lattice = 0.42                      # nm, rough cubic lattice constant
site_area = lattice**2 / 2          # nm^2 per formula unit in one (001) layer
hop = np.sqrt(site_area)            # nm
flux_ml, T = 0.002, 50.0            # monolayer/s, s
F = flux_ml / site_area             # 1/(nm^2 s)
coverage = flux_ml * T
temperature, E_terrace, attempt = 500.0, 0.50, 1e13
kT = k_boltzmann * temperature / e_charge
D = attempt * site_area * np.exp(-E_terrace / kT)
v_true = 800.0                      # nm/s
radii = np.linspace(5.0, 10.0, 240)


def hazard_coefficient(R, flux=F, time=T):
    return np.pi**2 * flux**2 * time * R**5 / 7


def occupancy(R, v, flux=F):
    return np.pi * flux * R**3 / (2 * v)


def loglik(theta, c, y):
    return np.sum(y * np.log(-np.expm1(-c * theta)) - (1 - y) * c * theta)


def mle(c, y):
    """Newton iteration for theta = 1/v; returns the list of iterates."""
    s_bare, s_cov, m = np.sum((1 - y) * c), np.sum(y * c), np.sum(y)
    assert m > 0 and s_bare > 0, "both classes are needed"
    path = [m / (s_bare + s_cov / 2)]
    for _ in range(60):
        em = np.expm1(c * path[-1])
        score = np.sum(y * c / em) - s_bare
        slope = -np.sum(y * c**2 * (em + 1) / em**2)
        path.append(path[-1] - score / slope)
        if abs(path[-1] / path[-2] - 1) < 1e-11:
            return path
    raise RuntimeError("Newton iteration did not converge")


# ---------- test: residence time from a radial finite-volume solution ----------
def residence_numeric(R, diff, v, m=400):
    dr = R / m
    face = np.arange(m + 1) * dr
    area = np.pi * (face[1:]**2 - face[:-1]**2)
    inner = 2 * np.pi * face[1:-1] * diff / dr
    edge = 2 * np.pi * R / (dr / (2 * diff) + 1 / v)
    diag = np.zeros(m)
    diag[:-1] += inner
    diag[1:] += inner
    diag[-1] += edge
    matrix = sp.diags([diag, -inner, -inner], [0, 1, -1], format="csc")
    return np.sum(area * spsolve(matrix, area)) / area.sum()


for v_test in (0.03, 0.3, 3.0):
    formula = 1 / (2 * v_test) + 1 / 8
    assert abs(residence_numeric(1.0, 1.0, v_test) / formula - 1) < 1e-4


# ---------- test: nucleation rate from exact two-walker lattice problem ----------
def lattice_disc(radius):
    r = int(radius)
    sites = [(x, y) for x in range(-r, r + 1) for y in range(-r, r + 1)
             if x * x + y * y <= radius**2]
    index = {s: i for i, s in enumerate(sites)}
    n = len(sites)
    rows, cols, edge_bonds = [], [], np.zeros(n)
    for (x, y), i in index.items():
        for step in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            j = index.get((x + step[0], y + step[1]))
            if j is None:
                edge_bonds[i] += 1
            else:
                rows.append(i)
                cols.append(j)
    adj = sp.csr_matrix((np.ones(len(rows)), (rows, cols)), shape=(n, n))
    lap = sp.diags(np.asarray(adj.sum(axis=1)).ravel()) - adj
    return lap.tocsr(), edge_bonds


lap, edge_bonds = lattice_disc(4.2)
n_sites = lap.shape[0]
eye = sp.identity(n_sites, format="csr")
same = np.arange(n_sites) * (n_sites + 1)
apart = np.setdiff1d(np.arange(n_sites**2), same)


def pair_operator(exit_rate):
    one = lap + sp.diags(exit_rate * edge_bonds)
    return one.tocsc(), (sp.kron(one, eye) + sp.kron(eye, one)).tocsr()


_, closed = pair_operator(0.0)
meet_time = spsolve(closed[apart][:, apart].tocsc(),
                    np.ones(len(apart))).sum() / n_sites**2
kemeny_small = np.sum(1 / np.linalg.eigvalsh(lap.toarray())[1:])
assert 0.7 < meet_time / (kemeny_small / 2) < 1.1   # used only to size an effect

lattice_ratio, barrier_ratio = {}, {}
for w in (1e-4, 1e-2, 1e-1):
    one, pair = pair_operator(w)
    rhs = -np.asarray(pair[apart][:, same].sum(axis=1)).ravel()
    q = np.ones(n_sites**2)                  # probability to meet before an exit
    q[apart] = spsolve(pair[apart][:, apart].tocsc(), rhs)
    q = q.reshape(n_sites, n_sites)
    density = spsolve(one, np.ones(n_sites))  # one-particle density, unit flux
    tau_lat = n_sites / (w * edge_bonds.sum())
    lattice_ratio[w] = np.sum(density[:, None] * q) / (n_sites**2 * tau_lat)
    barrier_ratio[w] = 2 * np.pi / (w * edge_bonds.sum())   # D/(v R)
    if w == 1e-4:
        assert abs((1 - q.mean()) / (2 * meet_time / tau_lat) - 1) < 0.25
assert abs(lattice_ratio[1e-4] - 1) < 5e-3
assert lattice_ratio[1e-1] < 0.8             # the law fails for a weak barrier


# ---------- test: integrated hazard from the growing-island master equation ----------
def hazard_master(R, flux, time, v):
    def rhs(t, p):
        r = R * np.sqrt(t / time)
        arrive, leave = np.pi * r**2 * flux, 2 * v / r
        return [-arrive * p[0] + leave * p[1],
                arrive * p[0] - (leave + arrive) * p[1]]
    sol = solve_ivp(rhs, (1e-4 * time, time), [1.0, 0.0], method="Radau",
                    rtol=1e-8, atol=1e-12)
    assert sol.success
    return -np.log(sol.y[:, -1].sum())


master_rows = []
for scale in (1.0, 0.1):                     # F^2 T kept fixed, N reduced tenfold
    fl, ti = F * scale, T / scale**2
    H_formula = hazard_coefficient(8.0, fl, ti) / v_true
    H_master = hazard_master(8.0, fl, ti, v_true)
    defect = 1 - H_master / H_formula
    N8 = occupancy(8.0, v_true, fl)
    assert abs(defect / (1.4 * N8) - 1) < 0.1
    master_rows.append((N8, H_formula, H_master))


# ---------- event-by-event simulation, no hazard formula used ----------
def first_nucleation(R, v, reps):
    counts = rng.poisson(np.pi * R**2 * F * T / 2, reps)
    width = counts.max() + 2
    t = T * np.sqrt(rng.random((reps, width)))
    t[np.arange(width) >= counts[:, None]] = 2 * T      # padding after the end
    t.sort(axis=1)
    stay = rng.exponential(size=t.shape) * R * np.sqrt(t / T) / (2 * v)
    hit = (stay[:, :-1] > np.diff(t, axis=1)) & (t[:, 1:] <= T)
    when = t[np.arange(reps), hit.argmax(axis=1) + 1]
    return np.where(hit.any(axis=1), when, np.inf)


reps = 600
times = np.array([first_nucleation(R, v_true, reps) for R in radii])
labels = np.isfinite(times).astype(float)
c = hazard_coefficient(radii)
H_true = c / v_true
drop = chi2.ppf(0.95, 1) / 2

log_v, log_v_foot, inside = [], [], []
for r in range(reps):
    y = labels[:, r]
    theta = mle(c, y)[-1]
    log_v.append(-np.log(theta))
    inside.append(loglik(theta, c, y) - loglik(1 / v_true, c, y) < drop)
    # after nucleation the top keeps its arrivals, so the footprint grows slower
    start = flux_ml * np.where(y > 0, times[:, r], T)
    covered_area = 1 - (1 - start) * np.exp(-(coverage - start))
    c_foot = c * (covered_area / coverage)**2.5
    log_v_foot.append(-np.log(mle(c_foot, y)[-1]))
log_v, log_v_foot = np.array(log_v), np.array(log_v_foot)

info_true = np.sum(H_true**2 / np.expm1(H_true))
spread_theory, spread_mc = 1 / np.sqrt(info_true), log_v.std(ddof=1)
assert abs(spread_mc / spread_theory - 1) < 0.12     # 600 records: 3% noise + O(1/n)
coverage_ci = np.mean(inside)
assert 0.90 < coverage_ci < 0.98

# expected shift of the estimate from finite occupancy
x, wx = np.polynomial.legendre.leggauss(40)
x, wx = (x + 1) / 2, wx / 2
N_final = occupancy(radii, v_true)
H_occ = 3.5 * H_true * np.sum(
    wx * x**2.5 / (1 + 2 * N_final[:, None] * x**1.5), axis=1)
shift_occ = -np.log(mle(c, -np.expm1(-H_occ))[-1] * v_true)
shift_mc = log_v.mean() - np.log(v_true)
assert abs(shift_mc - shift_occ) < 0.02              # sampling noise + O(1/n) bias
shift_foot = np.mean(log_v_foot - log_v)
assert -0.15 < shift_foot < 0

# ---------- one record analysed as the worked example ----------
y = labels[:, 0]
path = np.array(mle(c, y))
theta_hat = path[-1]
v_hat = 1 / theta_hat
assert np.all(np.diff(path) > -1e-10 * theta_hat)    # monotone approach
v_low_bracket = np.sum((1 - y) * c) / y.sum()
assert v_low_bracket < v_hat < 1 / path[0]
brute = minimize_scalar(lambda s: -loglik(np.exp(-s), c, y),
                        bounds=(np.log(50), np.log(20000)), method="bounded",
                        options={"xatol": 1e-9})
assert abs(brute.x - np.log(v_hat)) < 1e-5
trial = np.geomspace(1e-5, 1e-2, 30)
assert np.all(np.diff([loglik(s, c, np.ones_like(y)) for s in trial]) > 0)
assert np.all(np.diff([loglik(s, c, np.zeros_like(y)) for s in trial]) < 0)


def deficit(s):
    return loglik(theta_hat, c, y) - loglik(np.exp(-s), c, y) - drop


v_lo = np.exp(brentq(deficit, np.log(v_hat) - 2, np.log(v_hat)))
v_hi = np.exp(brentq(deficit, np.log(v_hat), np.log(v_hat) + 2))
H_hat = c * theta_hat
sigma_hat = 1 / np.sqrt(np.sum(H_hat**2 / np.expm1(H_hat)))

H_best = 2 + lambertw(-2 * np.exp(-2)).real
numeric = minimize_scalar(lambda h: -h**2 / np.expm1(h), bounds=(0.1, 6),
                          method="bounded", options={"xatol": 1e-9})
assert abs(numeric.x - H_best) < 1e-5
R_best = (7 * H_best * v_true / (np.pi**2 * F**2 * T))**0.2


def edge_barrier(v):
    return kT * np.log(D / (v * hop))


# ---------- sizes of neglected effects at the middle radius ----------
R_mid = 7.5
tau_mid = R_mid / (2 * v_true)
arrival_mid = np.pi * R_mid**2 * F
big_lap, _ = lattice_disc(R_mid / hop)
kemeny = np.sum(1 / np.linalg.eigvalsh(big_lap.toarray())[1:])
meet_mid = kemeny / 2 * site_area / D
loss_meet = 2 * meet_mid / tau_mid
excess_stay = R_mid * v_true / (4 * D)
square_shift = 4 / (2 * np.sqrt(np.pi)) - 1          # perimeter at equal area
E_pair = kT * np.log(attempt / arrival_mid) - E_terrace
E_desorb = kT * np.log(attempt * tau_mid)
assert loss_meet < 0.02 and excess_stay < 0.01

print(f"lattice constant {lattice:.2f} nm, site area {site_area:.4f} nm^2, hop {hop:.3f} nm")
print(f"flux {flux_ml} ML/s = {F:.5f} /(nm^2 s), time {T:.0f} s, coverage {coverage:.2f} ML")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV, terrace barrier {E_terrace:.2f} eV")
print(f"attempt rate {attempt:.0e} /s, diffusivity D {D:.3e} nm^2/s")
print(f"true v {v_true:.0f} nm/s, islands {len(radii)}, radii {radii[0]:.0f} to {radii[-1]:.0f} nm")
print(f"at R = {R_mid} nm: arrival rate {arrival_mid:.3f} /s, residence {tau_mid*1e3:.3f} ms")
print(f"at R = {R_mid} nm: N {occupancy(R_mid, v_true):.4f}, D/(vR) {D/(v_true*R_mid):.0f}")
print(f"at R = {R_mid} nm: c {hazard_coefficient(R_mid):.1f} nm/s, H {hazard_coefficient(R_mid)/v_true:.4f}")
print(f"H at smallest, largest island: {H_true[0]:.4f}, {H_true[-1]:.4f}")
for w in lattice_ratio:
    print(f"lattice test D/(vR) {barrier_ratio[w]:.3g}: exact rate / strong-barrier rate {lattice_ratio[w]:.4f}")
for N8, Hf, Hm in master_rows:
    print(f"master equation R = 8 nm, N {N8:.5f}: H formula {Hf:.5f}, H master {Hm:.5f}")
print(f"record: covered {int(y.sum())}, bare {int((1-y).sum())}")
print(f"sum of c: bare {np.sum((1-y)*c):.1f} nm/s, covered {np.sum(y*c):.1f} nm/s")
print(f"bracket for v: {v_low_bracket:.2f} to {1/path[0]:.2f} nm/s")
print("Newton path of v (nm/s): " + ", ".join(f"{1/s:.4f}" for s in path))
print(f"estimate v {v_hat:.1f} nm/s, standard error of ln v {sigma_hat:.4f}")
print(f"95% likelihood interval {v_lo:.1f} to {v_hi:.1f} nm/s")
for lo in range(5, 10):
    pick = (radii >= lo) & ((radii < lo + 1) | (lo == 9))
    print(f"radius {lo}-{lo+1} nm: islands {pick.sum()}, covered {int(y[pick].sum())}, "
          f"fitted {np.sum(-np.expm1(-H_hat[pick])):.2f}")
print(f"extra edge barrier (if straight edge along a hop direction): estimate {edge_barrier(v_hat):.4f} eV, from true v {edge_barrier(v_true):.4f} eV")
print(f"barrier interval {edge_barrier(v_hi):.4f} to {edge_barrier(v_lo):.4f} eV")
print(f"most informative H {H_best:.4f}, covered probability {-np.expm1(-H_best):.4f}")
print(f"largest information per island {H_best**2/np.expm1(H_best):.4f}, at radius {R_best:.3f} nm")
print(f"simulated records {reps}: spread of ln v {spread_mc:.4f}, theory {spread_theory:.4f}")
print(f"simulated interval coverage {100*coverage_ci:.1f} %")
print(f"mean shift of ln v: simulated {shift_mc:.4f}, expected from occupancy {shift_occ:.4f}")
print(f"shift of ln v if footprint radius is used {shift_foot:.4f}")
print(f"mean meeting time (estimate) {meet_mid*1e6:.2f} us, lost meetings {100*loss_meet:.3f} %")
print(f"residence excess from nonuniform density {100*excess_stay:.4f} %")
print(f"v overestimate if islands are square {100*square_shift:.1f} %")
print(f"pair binding scale {E_pair:.3f} eV, desorption energy scale {E_desorb:.3f} eV")
print("success")
```

Output:

```
lattice constant 0.42 nm, site area 0.0882 nm^2, hop 0.297 nm
flux 0.002 ML/s = 0.02268 /(nm^2 s), time 50 s, coverage 0.10 ML
temperature 500 K, kT 0.04309 eV, terrace barrier 0.50 eV
attempt rate 1e+13 /s, diffusivity D 8.048e+06 nm^2/s
true v 800 nm/s, islands 240, radii 5 to 10 nm
at R = 7.5 nm: arrival rate 4.007 /s, residence 4.688 ms
at R = 7.5 nm: N 0.0188, D/(vR) 1341
at R = 7.5 nm: c 860.2 nm/s, H 1.0753
H at smallest, largest island: 0.1416, 4.5311
lattice test D/(vR) 1.75e+03: exact rate / strong-barrier rate 0.9980
lattice test D/(vR) 17.5: exact rate / strong-barrier rate 0.8355
lattice test D/(vR) 1.75: exact rate / strong-barrier rate 0.4101
master equation R = 8 nm, N 0.02280: H formula 1.48475, H master 1.43911
master equation R = 8 nm, N 0.00228: H formula 1.48475, H master 1.48003
record: covered 150, bare 90
sum of c: bare 43449.2 nm/s, covered 242693.4 nm/s
bracket for v: 289.66 to 1098.64 nm/s
Newton path of v (nm/s): 1098.6389, 857.5070, 777.7394, 767.2032, 767.0169, 767.0169, 767.0169
estimate v 767.0 nm/s, standard error of ln v 0.0978
95% likelihood interval 633.9 to 933.2 nm/s
radius 5-6 nm: islands 48, covered 8, fitted 10.27
radius 6-7 nm: islands 48, covered 23, fitted 20.31
radius 7-8 nm: islands 48, covered 29, fitted 32.26
radius 8-9 nm: islands 48, covered 43, fitted 41.90
radius 9-10 nm: islands 48, covered 47, fitted 46.63
extra edge barrier (if straight edge along a hop direction): estimate 0.4512 eV, from true v 0.4494 eV
barrier interval 0.4428 to 0.4594 eV
most informative H 1.5936, covered probability 0.7968
largest information per island 0.6476, at radius 8.114 nm
simulated records 600: spread of ln v 0.0961, theory 0.0977
simulated interval coverage 94.8 %
mean shift of ln v: simulated 0.0336, expected from occupancy 0.0309
shift of ln v if footprint radius is used -0.0271
mean meeting time (estimate) 9.95 us, lost meetings 0.424 %
residence excess from nonuniform density 0.0186 %
v overestimate if islands are square 12.8 %
pair binding scale 0.730 eV, desorption energy scale 1.059 eV
success
```
